# Ballistic and apparent mobility of a 100 nm GaN channel: a program that tests the result

```python
"""Apparent mobility of a short two-dimensional electron channel.

Results under test (degenerate gas, one subband, linear response):
    mu_B = 2 e L / (pi hbar k_F),  k_F = sqrt(2 pi n)
    1/mu_app = 1/mu_D + 1/mu_B
L: channel length; n: sheet density; mu_D: long-channel mobility;
mu_B: ballistic mobility; mu_app: mobility inferred from conductance.
The reciprocal sum is exact for two fluxes with one backscattering
length, and an interpolation for isotropic scattering in a plane.
Internal units are SI; printed units are stated on each line.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, toeplitz
from scipy.optimize import brentq
from scipy.special import ai_zeros

e, hbar, h, kB = const.e, const.hbar, const.h, const.k

# Chosen channel parameters; the GaN mass is a rough typical value.
length = 100e-9
density = 1e17
mu_diff = 0.2
mass_ratio = 0.2
mass = mass_ratio * const.m_e
CM2 = 1e4  # converts m^2/(V s) to cm^2/(V s)

k_fermi = np.sqrt(2 * np.pi * density)
e_fermi = np.pi * hbar**2 * density / mass
v_fermi = hbar * k_fermi / mass
mu_ball = 2 * e * length / (np.pi * hbar * k_fermi)
mu_app = 1 / (1 / mu_diff + 1 / mu_ball)
tau = mass * mu_diff / e
path = v_fermi * tau
back_length = np.pi * path / 2
g_ball = e**2 * k_fermi / (np.pi**2 * hbar)

# Count hard-wall transverse modes and their filled longitudinal states.
width = 20e-6
mode_k = np.arange(1, int(2 * k_fermi * width / np.pi)) * np.pi / width
open_k = mode_k[mode_k < k_fermi]
counted_density = np.sum(2 * np.sqrt(k_fermi**2 - open_k**2) / np.pi) / width
counted_g = len(open_k) * 2 * e**2 / h / width
counted_mu = counted_g * length / (counted_density * e)
assert abs(counted_density / density - 1) < 1e-3
assert abs(counted_mu / mu_ball - 1) < 1e-3  # finite-width error ~ 1/(k_F W)


def k_space_conductance(alpha_per_ev, temperature=5.0):
    """Ballistic conductance per width for E(1 + alpha E) = hbar^2 k^2/2m."""
    k = np.linspace(0.9 * k_fermi, 1.1 * k_fermi, 40001)
    parabolic = hbar**2 * k**2 / (2 * mass)
    alpha = alpha_per_ev / e

    def band(energy0):
        return 2 * energy0 / (1 + np.sqrt(1 + 4 * alpha * energy0))

    energy = band(parabolic)
    velocity = np.gradient(energy, k) / hbar
    arg = (energy - band(e_fermi)) / (2 * kB * temperature)
    window = 1 / (4 * kB * temperature * np.cosh(np.clip(arg, -300, 300))**2)
    angles = np.linspace(-np.pi / 2, np.pi / 2, 2001)
    angular = np.trapezoid(np.cos(angles), angles) if hasattr(
        np, "trapezoid") else np.trapz(np.cos(angles), angles)
    integrand = velocity * k * window
    radial = np.sum((integrand[1:] + integrand[:-1]) * np.diff(k)) / 2
    return 2 * e**2 / (2 * np.pi)**2 * angular * radial


alpha_np = 0.4  # chosen nonparabolicity, 1/eV
g_parabolic = k_space_conductance(0.0)
g_nonparabolic = k_space_conductance(alpha_np)
assert abs(g_parabolic / g_ball - 1) < 1e-3
assert abs(g_nonparabolic / g_ball - 1) < 1e-3

# Solve the two-flux equations with unit input and no flux from the drain.
flux_matrix = np.array([[-1.0, 1.0], [-1.0, 1.0]]) / back_length
transfer = expm(flux_matrix * length)
reflected = -transfer[1, 0] / transfer[1, 1]
two_flux_t = transfer[0, 0] + transfer[0, 1] * reflected
assert abs(two_flux_t * mu_ball / mu_app - 1) < 1e-10

# Angular Boltzmann equation with isotropic elastic scattering.
nodes, weights = np.polynomial.legendre.leggauss(400)
theta = (nodes + 1) * np.pi / 4
theta_weights = weights * np.pi / 4


def escape_flux(depth):
    """Integral of cos(theta) exp(-depth/cos(theta)) over 0..pi/2."""
    cosine = np.cos(theta)
    return np.exp(-np.asarray(depth)[:, None] / cosine) @ (
        cosine * theta_weights)


def slab_transmission(thickness, cells):
    """Thickness is in mean free paths; occupation is constant per cell."""
    step = thickness / cells
    flux = escape_flux(np.arange(cells + 1) * step)
    overlap = np.empty(cells)
    overlap[0] = 2 * (step * np.pi / 2 + flux[1] - flux[0])
    overlap[1:] = flux[:-2] - 2 * flux[1:-1] + flux[2:]
    cell_flux = flux[:-1] - flux[1:]
    matrix = np.eye(cells) - toeplitz(overlap) / (np.pi * step)
    occupation = np.linalg.solve(matrix, cell_flux / (np.pi * step))
    transmitted = flux[-1] + occupation @ cell_flux[::-1]
    returned = occupation @ cell_flux
    assert abs(transmitted + returned - 1) < 1e-7
    return transmitted


angular_t = slab_transmission(length / path, 200)
angular_t_coarse = slab_transmission(length / path, 100)
assert abs(angular_t / angular_t_coarse - 1) < 1e-3
mu_angular = mu_ball * angular_t
t10 = slab_transmission(10.0, 200)
t20 = slab_transmission(20.0, 400)
thick_slope = (1 / t20 - 1 / t10) / 10
assert abs(thick_slope * np.pi / 2 - 1) < 2e-3  # cell error is about step^2/6
scan = np.array([0.05, 0.1, 0.2, 0.4, 0.7, 1, 1.5, 2, 3, 5, 10])
scan_error = np.array([(1 / (1 + 2 * b / np.pi)) / slab_transmission(b, 200) - 1
                       for b in scan])
assert np.max(np.abs(scan_error)) < 0.05


def thermal_mobility(temperature, channel=length, scatter_time=None,
                     offsets=(0.0,)):
    """Energy-resolved mobility at fixed density; offsets are subband bottoms."""
    thermal = kB * temperature

    def density_excess(scaled_mu):
        filled = sum(np.logaddexp(0, (scaled_mu * e_fermi - bottom) / thermal)
                     for bottom in offsets)
        return filled * thermal / e_fermi - 1

    chemical = brentq(density_excess, -5, 5) * e_fermi
    total = 0.0
    for bottom in offsets:
        eta = (chemical - bottom) / thermal
        top = np.sqrt(max(eta, 0) + 40)
        root = (nodes + 1) * top / 2
        energy = root**2 * thermal
        k = np.sqrt(2 * mass * energy) / hbar
        window = 1 / (4 * np.cosh((root**2 - eta) / 2)**2)
        transmission = 1.0
        if scatter_time is not None:
            backscatter = np.pi / 2 * hbar * k / mass * scatter_time
            transmission = backscatter / (backscatter + channel)
        total += np.sum(weights * top / 2 * 2 * root * k * window
                        * transmission)
    return 2 * e**2 / (h * np.pi) * total * channel / (density * e)


cold_ratio = thermal_mobility(100.0) / mu_ball
cold_expansion = 1 - np.pi**2 / 24 * (kB * 100 / e_fermi)**2
assert abs(cold_ratio - cold_expansion) < 1.5e-4  # next order is about 5e-5
mu_ball_300 = thermal_mobility(300.0)
mu_app_300 = thermal_mobility(300.0, scatter_time=tau)
sum_300 = 1 / (1 / mu_diff + 1 / mu_ball_300)
assert abs(mu_app_300 / sum_300 - 1) < 0.03
long_mu = thermal_mobility(300.0, channel=1e-3, scatter_time=tau)
assert abs(long_mu / mu_diff - 1) < 1e-3
mu_diff_hot = 0.09  # chosen lower mobility for the hot case
mu_ball_450 = thermal_mobility(450.0)
mu_app_450 = thermal_mobility(450.0, scatter_time=mass * mu_diff_hot / e)

# Triangular-well estimate with the average field of the electron sheet.
# It overestimates the gap: self-consistent wells at this density and 300 K
# give about 0.12-0.14 eV and a ballistic mobility of about 1280-1400 cm2/Vs,
# so the second subband is not negligible.
permittivity = 9.5  # rough static relative permittivity of GaN
well_field = e * density / (2 * permittivity * const.epsilon_0)
airy = -ai_zeros(2)[0]
subband_gap = ((hbar * e * well_field)**2 / (2 * mass))**(1 / 3) * (
    airy[1] - airy[0])
mu_two_subbands = thermal_mobility(300.0, offsets=(0.0, subband_gap))

# Other neglected effects, using chosen operating and contact values.
resistance_ball = 1 / g_ball
resistance_total = length / (density * e * mu_app)
resistance_diff = length / (density * e * mu_diff)
extra_resistance = 0.2e-3  # both contacts together, ohm metre
mu_contacts = length / (density * e * (resistance_total + extra_resistance))
bias = 0.01
half_bias = e * bias / (2 * e_fermi)
bias_change = ((1 + half_bias)**1.5 - (1 - half_bias)**1.5) / (
    3 * half_bias) - 1
lateral_field = bias / length
breakdown_field = 3e8  # rough GaN breakdown field, V/m
barrier = 0.1 * e
tunnel_log10 = -2 * np.sqrt(2 * mass * barrier) / hbar * length / np.log(10)

# Gaussian evaluation and the conversion of one statvolt to volts.
charge_esu = 10 * const.c * e
mu_gaussian = 2 * charge_esu * (length * 100) / (
    np.pi * (hbar * 1e7) * (k_fermi / 100))
statvolt = const.c * 1e-6
assert abs(mu_gaussian / statvolt / (mu_ball * CM2) - 1) < 1e-8

long_length = 1e-6
mu_ball_long = mu_ball * long_length / length
mu_app_long = 1 / (1 / mu_diff + 1 / mu_ball_long)
assert abs(mu_ball * CM2 - 1220) < 10
assert abs(mu_app * CM2 - 760) < 10


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Channel length", length * 1e9, "nm")
show("Sheet density", density / 1e4, "cm^-2")
show("Diffusive mobility", mu_diff * CM2, "cm2/Vs")
show("Rough GaN mass ratio", mass_ratio)
show("Fermi wave number", k_fermi * 1e-9, "nm^-1")
show("Fermi wavelength", 2 * np.pi / k_fermi * 1e9, "nm")
show("Fermi energy", e_fermi / e, "eV")
show("Fermi velocity", v_fermi * 100, "cm/s")
show("Scattering time", tau * 1e12, "ps")
show("Mean free path v_F tau", path * 1e9, "nm")
show("Backscattering length", back_length * 1e9, "nm")
show("Ballistic mobility, Gaussian", mu_gaussian, "cm2/(statV s)")
show("Volts in one statvolt", statvolt, "V", 6)
show("Ballistic mobility", mu_ball * CM2, "cm2/Vs", 5)
show("Apparent mobility", mu_app * CM2, "cm2/Vs")
show("Two-flux transmission", two_flux_t)
show("Ballistic resistance x width", resistance_ball * 1e3, "ohm mm")
show("Diffusive resistance x width", resistance_diff * 1e3, "ohm mm")
show("Total resistance x width", resistance_total * 1e3, "ohm mm")
show("Mode-count ballistic mobility", counted_mu * CM2, "cm2/Vs", 5)
show("Nonparabolicity tested", alpha_np, "eV^-1")
show("Nonparabolic/parabolic conductance", g_nonparabolic / g_parabolic, "", 5)
show("Isotropic-scattering transmission", angular_t)
show("Isotropic-scattering mobility", mu_angular * CM2, "cm2/Vs")
show("Reciprocal-sum error here", 100 * (mu_app / mu_angular - 1), "%", 3)
show("Largest error in thickness scan", 100 * np.max(np.abs(scan_error)), "%", 3)
show("Thick-slab slope times pi/2", thick_slope * np.pi / 2, "", 5)
show("kT/E_F at 300 K", kB * 300 / e_fermi)
show("Ballistic mobility at 300 K", mu_ball_300 * CM2, "cm2/Vs")
show("Reciprocal sum at 300 K", sum_300 * CM2, "cm2/Vs")
show("Energy-resolved mobility at 300 K", mu_app_300 * CM2, "cm2/Vs")
show("Ballistic mobility at 450 K", mu_ball_450 * CM2, "cm2/Vs")
show("Chosen diffusive mobility at 450 K", mu_diff_hot * CM2, "cm2/Vs")
show("Apparent mobility at 450 K", mu_app_450 * CM2, "cm2/Vs")
show("Rough relative permittivity", permittivity)
show("Average well field", well_field * 1e-8, "MV/cm", 3)
show("Triangular-well subband gap (too large)", subband_gap / e, "eV", 3)
show("Ballistic mobility with that gap, 300 K (too low)", mu_two_subbands * CM2, "cm2/Vs")
show("Chosen extra contact resistance", extra_resistance * 1e3, "ohm mm")
show("Mobility if contacts not subtracted", mu_contacts * CM2, "cm2/Vs", 3)
show("Chosen bias", bias * 1e3, "mV")
show("Ballistic conductance change at bias", 100 * bias_change, "%", 2)
show("Mean lateral field", lateral_field * 1e-8, "MV/cm", 3)
show("Rough breakdown field", breakdown_field * 1e-8, "MV/cm", 2)
show("Chosen tunnelling barrier", barrier / e, "eV")
show("log10 tunnelling factor", tunnel_log10, "", 3)
show("Longer channel", long_length * 1e9, "nm")
show("Its ballistic mobility", mu_ball_long * CM2, "cm2/Vs", 5)
show("Its apparent mobility", mu_app_long * CM2, "cm2/Vs")
print("verified")
```

Output:

```
Channel length: 100 nm
Sheet density: 1e+13 cm^-2
Diffusive mobility: 2000 cm2/Vs
Rough GaN mass ratio: 0.2
Fermi wave number: 0.7927 nm^-1
Fermi wavelength: 7.927 nm
Fermi energy: 0.1197 eV
Fermi velocity: 4.588e+07 cm/s
Scattering time: 0.2274 ps
Mean free path v_F tau: 104.3 nm
Backscattering length: 163.9 nm
Ballistic mobility, Gaussian: 3.658e+05 cm2/(statV s)
Volts in one statvolt: 299.792 V
Ballistic mobility: 1220.2 cm2/Vs
Apparent mobility: 757.8 cm2/Vs
Two-flux transmission: 0.6211
Ballistic resistance x width: 0.05115 ohm mm
Diffusive resistance x width: 0.03121 ohm mm
Total resistance x width: 0.08236 ohm mm
Mode-count ballistic mobility: 1220.3 cm2/Vs
Nonparabolicity tested: 0.4 eV^-1
Nonparabolic/parabolic conductance: 1
Isotropic-scattering transmission: 0.6076
Isotropic-scattering mobility: 741.3 cm2/Vs
Reciprocal-sum error here: 2.22 %
Largest error in thickness scan: 2.25 %
Thick-slab slope times pi/2: 0.99959
kT/E_F at 300 K: 0.216
Ballistic mobility at 300 K: 1190 cm2/Vs
Reciprocal sum at 300 K: 746.2 cm2/Vs
Energy-resolved mobility at 300 K: 740.2 cm2/Vs
Ballistic mobility at 450 K: 1150 cm2/Vs
Chosen diffusive mobility at 450 K: 900 cm2/Vs
Apparent mobility at 450 K: 497.8 cm2/Vs
Rough relative permittivity: 9.5
Average well field: 0.952 MV/cm
Triangular-well subband gap (too large): 0.21 eV
Ballistic mobility with that gap, 300 K (too low): 1201 cm2/Vs
Chosen extra contact resistance: 0.2 ohm mm
Mobility if contacts not subtracted: 221 cm2/Vs
Chosen bias: 10 mV
Ballistic conductance change at bias: -0.0073 %
Mean lateral field: 0.001 MV/cm
Rough breakdown field: 3 MV/cm
Chosen tunnelling barrier: 0.1 eV
log10 tunnelling factor: -62.9
Longer channel: 1000 nm
Its ballistic mobility: 12202 cm2/Vs
Its apparent mobility: 1718 cm2/Vs
verified
```
